A lower bound on the low-frequency dispersion of electronic polarizability

## First half: oscillator strengths and the Cauchy-Schwarz inequality

### Definitions and conventions

A molecule holds N electrons of mass m and charge −e, with e > 0. Its nuclei are clamped. One fixed axis, called x, is singled out, and the electrons enter through the sums

X = Σ_i x_i,  P = Σ_i p_i,

where p_i is the x component of the momentum of electron i. The electronic dipole operator along the axis is D = −eX. The nuclei add a constant to the dipole, which plays no part in its response and is dropped.

Without a field the Hamiltonian is

H = T + V,

where T is the kinetic energy of the electrons, nonrelativistic and with all three momentum components included. V depends on the electron positions alone and contains the attraction by the nuclei and the mutual repulsion. The ground state |0⟩ is nondegenerate, with energy E_0. The other eigenstates are |n⟩ with energies E_n, and

ω_n = (E_n − E_0)/ħ > 0,  X_n0 = ⟨n|X|0⟩.

A sum over n includes an integral over the continuum. The dipole-allowed transitions are assumed to start at a frequency above zero, which will be called the first transition.

A uniform field F(t) along x adds the energy −F(t)D = +eF(t)X. For a weak field F = F_0 cos ωt below the first transition, the dipole follows in phase, and the polarizability α(ω) is defined by

⟨D⟩(t) = d_0 + α(ω) F_0 cos ωt,

where d_0 is the permanent electronic dipole. In SI units α is measured in C m²/V. The quantity of interest is the initial slope of α against squared frequency,

B = dα/d(ω²) at ω = 0.

The result to be derived is

B ≥ m α(0)²/(N e²).  (1)

It says that a polarizable system must also be dispersive, with a least slope that is set by α(0) and the number of electrons. N counts all electrons, including those of the inner shells.

### The polarizability as a sum over transitions

To first order in the field the state can be written

|ψ(t)⟩ = exp(−iE_0t/ħ) [ |0⟩ + Σ_n a_n(t)|n⟩ ],

with n running over the excited states. A first-order change of the coefficient of |0⟩ itself is a pure phase, because the norm is fixed, and it does not alter the dipole. Inserting this form into the Schrödinger equation and projecting on |n⟩ gives

iħ da_n/dt = ħω_n a_n + eF_0 X_n0 cos ωt.

The field is switched on slowly, so the coefficient contains no free oscillation at ω_n. It then has the form a_n = u exp(−iωt) + v exp(+iωt). Since cos ωt is half the sum of the two exponentials, matching each of them gives

ħω u = ħω_n u + eF_0X_n0/2,  so u = −eF_0X_n0/[2ħ(ω_n − ω)],

−ħω v = ħω_n v + eF_0X_n0/2,  so v = −eF_0X_n0/[2ħ(ω_n + ω)].

The first-order change of the dipole is −e Σ_n (X_0n a_n + complex conjugate), which is −2e times the real part of Σ_n X_0n a_n. The two minus signs cancel:

⟨D⟩ − d_0 = (e²F_0/ħ) Σ_n |X_n0|² [1/(ω_n − ω) + 1/(ω_n + ω)] cos ωt.

The bracket equals 2ω_n/(ω_n² − ω²). With the oscillator strength

f_n = (2mω_n/ħ)|X_n0|²,  (2)

the polarizability becomes

α(ω) = (e²/m) Σ_n f_n/(ω_n² − ω²).  (3)

Each transition thus responds like a classical charge on a spring, with f_n as the number of electrons assigned to it. In the ground state every ω_n is positive, and so no f_n is negative. The argument below rests on this sign.

### The sum of the strengths

The canonical commutator [x_i, p_j] = iħ when i = j, and zero otherwise, gives [x_i, p_i²] = 2iħp_i. The potential V commutes with X, because both depend on positions alone. Therefore

[X, H] = iħP/m.

A second commutator uses [P, X] = −iħN, one term −iħ for each electron:

[[X, H], X] = (iħ/m)(−iħN) = Nħ²/m.

Written out, the same double commutator is

[[X, H], X] = 2XHX − HX² − X²H.

Its ground-state expectation value follows from H|0⟩ = E_0|0⟩ and from inserting the complete set of eigenstates between the two factors X:

2⟨0|XHX|0⟩ − 2E_0⟨0|X²|0⟩ = 2 Σ_n (E_n − E_0)|X_n0|² = 2ħ Σ_n ω_n|X_n0|².

Equating the two expressions gives Σ_n ω_n|X_n0|² = Nħ/(2m), and multiplication by 2m/ħ yields the Thomas-Reiche-Kuhn sum rule,

Σ_n f_n = N.  (4)

The repulsion between electrons has dropped out, although in general it affects the states and the frequencies. The derivation requires that V commute with X. A nonlocal pseudopotential does not commute with X, and with it the sum generally differs from N. When the sum exceeds N, inequality (1) can fail in such a calculation. It still holds with the actual sum of the strengths in place of N.

### The inequality

Let

M_0 = Σ f_n,  M_1 = Σ f_n/ω_n²,  M_2 = Σ f_n/ω_n⁴.

For ω below the first transition, each term of equation (3) obeys the identity

1/(ω_n² − ω²) = 1/ω_n² + ω²/ω_n⁴ + ω⁴/[ω_n⁴(ω_n² − ω²)].  (5)

The last term is of order ω⁴ and does not affect the initial slope. Hence

α(0) = (e²/m)M_1,  B = (e²/m)M_2.

The Cauchy-Schwarz inequality for the lists √f_n and √f_n/ω_n² reads M_1² ≤ M_0M_2. It can be proved in a line that also shows what is lost. For any real number t,

0 ≤ Σ f_n (1/ω_n² − t)² = M_2 − 2tM_1 + t²M_0.

The choice t = M_1/M_0 makes the right side M_2 − M_1²/M_0. With M_0 = N and M_1 = mα(0)/e²,

B = (e²/m)M_2 ≥ (e²/m)(1/N)[mα(0)/e²]² = mα(0)²/(Ne²),

which is inequality (1). The amount by which B exceeds the bound is

B − mα(0)²/(Ne²) = (e²/m) Σ f_n [1/ω_n² − M_1/N]².  (6)

The excess measures the spread of 1/ω_n² about its mean, with the strengths as weights. It vanishes if and only if all the strength lies at one frequency.

There is also a reading in terms of frequencies. Define Ω by Ω² = α(0)/B. A single-resonance formula α(0)/(1 − ω²/Ω²) would then have the correct value and slope at zero frequency. The bound says

Ω² ≤ Ne²/[mα(0)],

so a large polarizability shared among few electrons requires a low dispersion frequency.

Equation (5) gives a statement at finite frequency as well. Its last term is positive below the first transition, so

α(ω) − α(0) ≥ Bω² ≥ mα(0)²ω²/(Ne²).  (7)

### Equality, a spread spectrum, and failure

In atomic units e, m, ħ and 4πε_0 are all one, and the bound becomes B ≥ α(0)²/N. These units, abbreviated a.u., are used for the model systems.

Equality occurs for electrons in a common harmonic well, whatever their mutual repulsion, provided that it depends only on their separations. The forces between the electrons cancel in pairs in the equation of motion of X:

m d²X/dt² = −mω_0²X − NeF.

For F = F_0 cos ωt the driven solution is ⟨X⟩ = −NeF/[m(ω_0² − ω²)], so that

α(ω) = Ne²/[m(ω_0² − ω²)].

Its slope at zero is Ne²/(mω_0⁴). Inserting α(0) = Ne²/(mω_0²) in the right side of (1) gives the same expression.

The hydrogen atom has one electron but many transitions. Its p states were computed by diagonalizing the Hamiltonian in seven radial functions rⁿ exp(−r), with n from 2 to 8 and r times the radial wavefunction as the expanded quantity. This gives α(0) = 4.500 a.u. and B = 26.58 a.u. The bound is 4.500² = 20.25 a.u., and the slope is 1.31 times as large. By equation (6) the difference is the spread of the spectrum.

A model of two electrons in a one-dimensional double well gives a larger ratio of the slope to the bound. The electrons repel with energy 1/√(1 + (x_1 − x_2)²) and share the double well 0.1x⁴ − 0.8x², all in a.u. Diagonalization on a grid of 31 points per electron, spaced by 0.4, gives α(0) = 1.806 and B = 4.145. The bound is 1.806²/2 = 1.631, smaller than the slope by a factor of 2.5. The ratio depends on the shape of the well: the same pair in the single well 0.1x⁴ gives only 1.01.

The bound can fail when the system starts in an excited state. A transition to a lower state has a negative frequency, so by (2) its strength is negative, while the sum rule still holds. For one electron in the first excited state of the same double well, the same grid gives a slope of −1.87 × 10⁴ a.u., whereas α(0)²/N is +7.3 × 10³ a.u. There is one lower state, so the downward transition to it supplies all the negative strength. The division by ω_n⁴ magnifies that strength because the two lowest levels of the well lie close together.

### Methane

Methyl groups are part of many organosilicate insulators of low permittivity, and methane is a small molecule with similar carbon-hydrogen bonds. It has N = 10 electrons. Its tetrahedral symmetry makes α the same along every axis. The calculation used time-dependent Hartree-Fock theory, in which each electron responds to the field and to the changing mean field of the others. The C–H length was set to 1.09 Å. The basis was the uncontracted aug-cc-pVDZ set with added p and d functions on carbon and p functions on hydrogen, 107 functions in all.

The result is α(0) = 15.98 a.u. As a polarizability volume, α/(4πε_0), this is 2.37 Å³. The bound and the computed slope are

α(0)²/N = 15.98²/10 = 25.5 a.u.,  B = 49.9 a.u.

In practical units the slope of the polarizability volume against squared photon energy is 0.0100 Å³/eV², and the bound is 0.0051 Å³/eV². The slope is 1.96 times the bound.

The computed strengths add up to 10.07, which is 0.7 % above N. The sum rule was derived for exact eigenstates, and an approximate response in a finite basis need not meet it to the last digit. The values above are not converged in the basis to the digits shown, and the slope is more sensitive to the diffuse functions than α(0) is. One further set of diffuse functions raises α(0) by 0.7 % to 16.08 a.u. (2.38 Å³) and B by 3 % to 51.5 a.u., and it moves the ratio to the bound from 1.96 to 1.99. A doubly augmented triple-zeta basis gives nearly the same values, 16.09 a.u., 51.6 a.u. and 1.99. The calculation also leaves out electron correlation beyond the mean-field response, and the motion of the nuclei.

The two 1s electrons of carbon are counted in N but are tightly bound. Replacing N by the eight valence electrons gives 31.9 a.u., and B is about 1.6 times this number. The replacement is an estimate without the standing of a bound, because the derivation provides no separate sum rule for valence electrons.

Computed results

```
H atom: strength sum = 1.00000
H atom: alpha(0) = 4.5000 a.u.
H atom: slope = 26.5833 a.u., bound = 20.2500 a.u.
Harmonic pair: slope/bound = 1.00000
Double-well pair: strength sum = 2.0000
Double-well pair: alpha(0) = 1.8058 a.u.
  from energies in a field = 1.8059 a.u.
  slope = 4.1448 a.u., bound = 1.6305 a.u.
  alpha at omega = 0.3 a.u.: sum = 2.3469 a.u.
  same from time propagation = 2.3464 a.u.
Excited state: strength sum = 1.0000
  slope = -18696.73 a.u., alpha(0)^2/N = 7269.35 a.u.
CH4: C-H = 1.09 Angstrom, 107 basis functions, N = 10
CH4: strength sum = 10.073
CH4: alpha(0) = 15.976 a.u. = 2.367 Angstrom^3
  from a static field = 15.977 a.u.
CH4: slope = 49.93 a.u. = 0.00999 Angstrom^3/eV^2
CH4: bound = 25.52 a.u. = 0.00511 Angstrom^3/eV^2
CH4: slope/bound = 1.956
CH4: slope/(alpha^2/8, valence only) = 1.565
Film: density = 1.3 g/cm3, eps_el = 1.9
Film: unit mass = 67.12 g/mol, N = 35
Film: units per volume = 1.166e+22 cm^-3
Film: alpha(0) per unit = 5.255e-40 C m^2/V
  = 4.723 Angstrom^3
Film: slope bound per unit = 2.800e-73 C m^2 s^2/V
Film: plasma energy = 23.73 eV
Film: photon energy at 633 nm = 1.9587 eV
Film: permittivity slope bound = 0.00144 eV^-2
Film: least permittivity rise to 633 nm = 0.00552
Film: least index rise to 633 nm = 0.00200
Valence electrons per unit = 20
Rise with valence electrons only = 0.00966
Estimated actual rise (CH4 ratio) = 0.0151
Static k = 2.7, lattice part = 0.80
Lattice mode = 0.13 eV, tail at 633 nm = -0.00354
Linear expansion = 2e-05 1/K, heating = 100 K
Permittivity change on heating = -0.00698
CH4: true rise to 633 nm / slope term = 1.0210
Porosity = 0.3: permittivity = 1.5964
  slope/bound = 1.02109
```
